# The exact ground state and cusp of two-dimensional Hooke's atom: a numerical check

```python
"""Two-dimensional Hooke's atom: two electrons in a plane, Hartree atomic units,
H = -(lap1 + lap2)/2 + omega^2 (r1^2 + r2^2)/2 + 1/r12.
Result under test: at omega = 1 the function
    psi = (1 + r12) exp(-(r1^2 + r2^2)/2)
is the ground state, with energy 3, and its relative slope at r12 = 0 is 1,
the cusp value of two dimensions.
Symbols: r12 = distance between the electrons; c = slope in the trial function
(1 + c r12) exp(-(r1^2 + r2^2)/2); m = relative angular momentum;
dim = dimension of space; eps = energy of the relative motion.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import legendre as leg
from scipy.constants import physical_constants
from scipy.linalg import eigh

# ---- Hamiltonian applied in the four Cartesian coordinates ----
x1, y1, x2, y2, c = sp.symbols("x1 y1 x2 y2 c", real=True)
coords = (x1, y1, x2, y2)
distance = sp.sqrt((x1 - x2)**2 + (y1 - y2)**2)
square_sum = sum(q**2 for q in coords)
trial = (1 + c * distance) * sp.exp(-square_sum / 2)
h_trial = (-sum(sp.diff(trial, q, 2) for q in coords) / 2
           + (square_sum / 2 + 1 / distance) * trial)
local_energy = sp.lambdify((*coords, c), h_trial / trial, "numpy")
kinetic_density = sp.lambdify(
    (*coords, c), sum(sp.diff(trial, q)**2 for q in coords) / 2, "numpy")


def local_energy_formula(r, slope):
    return 1 + ((1 - slope) / r + 1 + slope + 2 * slope * r) / (1 + slope * r)


rng = np.random.default_rng(7)
points = rng.normal(size=(4, 300))
separation = np.hypot(points[0] - points[2], points[1] - points[3])
exact_local = local_energy(*points, 1.0)
max_deviation = np.max(np.abs(exact_local - 3))
assert max_deviation < 1e-8
for slope in (0.0, 0.5, 1.0, 1.7):
    assert np.allclose(local_energy(*points, slope),
                       local_energy_formula(separation, slope),
                       rtol=1e-8, atol=1e-8)

# ---- which slope, trap and energy allow the form (1 + a r) * Gaussian ----
r = sp.symbols("r", positive=True)
w = sp.symbols("w", positive=True)
a, eps = sp.symbols("a eps", real=True)
gaussian = sp.exp(-w * r**2 / 4)
u = (1 + a * r) * gaussian
radial_residual = (-sp.diff(u, r, 2) - sp.diff(u, r) / r
                   + (w**2 * r**2 / 4 + 1 / r - eps) * u)
polynomial = sp.expand(sp.simplify(radial_residual * r / gaussian))
solutions = sp.solve(sp.Poly(polynomial, r).coeffs(), [a, w, eps], dict=True)
assert len(solutions) == 1
solution = solutions[0]
assert solution[a] == 1 and solution[w] == 1 and solution[eps] == 2


# ---- radial diagonalization that assumes no cusp and no exact form ----
def relative_states(omega, m=0, dim=2, nbasis=45):
    """Energies and contact slopes of u / r^m for the two lowest states."""
    length = 13 / np.sqrt(omega)
    x, weight = leg.leggauss(130)
    rr = length * (x + 1) / 2
    weight = weight * length / 2 * rr**(dim - 1)
    derivative_coeff = leg.legder(np.eye(nbasis))
    p = leg.legvander(x, nbasis - 1)
    dp = leg.legval(x, derivative_coeff).T * 2 / length
    power = (rr**m)[:, None]
    basis = power * p
    dbasis = power * (dp + m * p / rr[:, None])
    potential = m**2 / rr**2 + omega**2 * rr**2 / 4 + 1 / rr
    hmat = ((dbasis.T * weight) @ dbasis
            + (basis.T * (weight * potential)) @ basis)
    smat = (basis.T * weight) @ basis
    energies, vectors = eigh(hmat, smat)
    value = leg.legval(-1.0, np.eye(nbasis)) @ vectors[:, :2]
    gradient = (leg.legval(-1.0, derivative_coeff) * 2 / length
                @ vectors[:, :2])
    return energies[:2], gradient / value


eps_s, slope_s = relative_states(1.0)
eps_p, slope_p = relative_states(1.0, m=1)
eps_weak, slope_weak = relative_states(0.5)
eps_strong, slope_strong = relative_states(2.0)
eps_3d, slope_3d = relative_states(1.0, dim=3)
assert abs(eps_s[0] + 1 - 3) < 1e-7
assert eps_p[0] > eps_s[0]
for slopes in (slope_s, slope_weak, slope_strong):
    assert np.allclose(slopes, 1, atol=1e-4)
assert np.allclose(slope_p, 1 / 3, atol=1e-4)
assert np.allclose(slope_3d, 1 / 2, atol=1e-4)


# ---- averages by quadrature over the original electron positions ----
def gauss(lower, upper, n):
    x, weight = leg.leggauss(n)
    return (lower + (upper - lower) * (x + 1) / 2,
            weight * (upper - lower) / 2)


# r1 = rho cos(alpha), r2 = rho sin(alpha), theta = angle between them;
# exchange and reflection symmetry reduce the ranges of alpha and theta.
rho, w_rho = gauss(0, 7, 40)
alpha, w_alpha = gauss(0, np.pi / 4, 60)
theta, w_theta = gauss(0, np.pi, 60)
RHO, ALPHA, THETA = np.meshgrid(rho, alpha, theta, indexing="ij")
volume = (8 * np.pi * w_rho[:, None, None] * w_alpha[None, :, None]
          * w_theta[None, None, :]
          * RHO**3 * np.sin(ALPHA) * np.cos(ALPHA))
PX1 = RHO * np.cos(ALPHA)
PY1 = np.zeros_like(PX1)
PX2 = RHO * np.sin(ALPHA) * np.cos(THETA)
PY2 = RHO * np.sin(ALPHA) * np.sin(THETA)
R12 = np.hypot(PX1 - PX2, PY1 - PY2)


def averages(slope):
    density = ((1 + slope * R12) * np.exp(-RHO**2 / 2))**2 * volume
    norm = density.sum()
    kinetic = (kinetic_density(PX1, PY1, PX2, PY2, slope) * volume).sum()
    return (norm, kinetic / norm, (density * RHO**2 / 2).sum() / norm,
            (density / R12).sum() / norm, (density * R12).sum() / norm)


S = np.sqrt(2 * np.pi)
norm_formula = np.pi**2 * (3 + S)
kinetic_formula = 0.5 + (6 + S) / (4 * (3 + S))
mean_square = (10 + 3 * S) / (3 + S)
trap_formula = 0.5 + mean_square / 4
repulsion_formula = (2 + S) / (3 + S)
distance_formula = (4 + 2 * S) / (3 + S)
norm_q, kinetic_q, trap_q, repulsion_q, distance_q = averages(1.0)
assert abs(norm_q / norm_formula - 1) < 1e-5
assert abs(kinetic_q - kinetic_formula) < 1e-5
assert abs(trap_q - trap_formula) < 1e-5
assert abs(distance_q - distance_formula) < 1e-5
# The integrable 1/r12 singularity limits the quadrature of the repulsion.
assert abs(repulsion_q - repulsion_formula) < 1e-3
total_q = kinetic_q + trap_q + repulsion_q
virial_q = 2 * kinetic_q - 2 * trap_q + repulsion_q
assert abs(total_q - 3) < 1e-3
assert abs(virial_q) < 1e-3


def trial_energy(slope):
    return 3 + ((1 - slope)**2 * (np.sqrt(np.pi / 2) - 1)
                / (1 + slope * S + 2 * slope**2))


for slope in (0.0, 0.5, 1.7):
    assert abs(sum(averages(slope)[1:4]) - trial_energy(slope)) < 1e-3
free_distance = averages(0.0)[4]
assert abs(free_distance - np.sqrt(np.pi / 2)) < 1e-5

# ---- printed numbers ----
hartree_ev = physical_constants["Hartree energy in eV"][0]
bohr_nm = physical_constants["Bohr radius"][0] * 1e9
total = kinetic_formula + trap_formula + repulsion_formula
print("Matching of powers: slope a =", solution[a], "1/bohr")
print("Matching of powers: omega =", solution[w], "a.u.")
print("Matching of powers: relative energy =", solution[eps], "hartree")
print(f"Largest |H psi/psi - 3|, 300 points: {max_deviation:.1e} hartree")
print(f"Total energy from the closed forms: {total:.6f} hartree")
print(f"Total energy converted: {total * hartree_ev:.3f} eV")
print(f"Integral of psi^2: {norm_formula:.5f} bohr^4")
print(f"Normalization factor: {1 / np.sqrt(norm_formula):.6f} bohr^-2")
print(f"Kinetic energy: {kinetic_formula:.5f} hartree")
print(f"Trap energy: {trap_formula:.5f} hartree")
print(f"Repulsion energy: {repulsion_formula:.5f} hartree")
print(f"Total by 3D quadrature: {total_q:.3f} hartree")
print(f"Mean square separation: {mean_square:.5f} bohr^2")
print(f"Mean separation: {distance_formula:.5f} bohr")
print(f"Mean separation converted: {distance_formula * bohr_nm:.5f} nm")
print(f"Mean separation without repulsion: {free_distance:.5f} bohr")
for slope in (0.0, 0.5, 1.0):
    for gap in (0.1, 0.01):
        value = local_energy(gap / 2, 0.0, -gap / 2, 0.0, slope)
        print(f"Local energy, c = {slope}, r12 = {gap} bohr: "
              f"{value:.4f} hartree")
for slope in (0.0, 0.5, 1.0):
    print(f"Mean energy of trial, c = {slope}: "
          f"{trial_energy(slope):.5f} hartree")
print("Radial diagonalization, centre of mass in its ground state:")
print(f"Lowest total energy, m = 0: {eps_s[0] + 1:.6f} hartree")
print(f"Next total energy, m = 0: {eps_s[1] + 1:.6f} hartree")
print(f"Lowest total energy, |m| = 1: {eps_p[0] + 1:.6f} hartree")
print(f"Contact slope, omega = 1, lowest m = 0: {slope_s[0]:.4f} 1/bohr")
print(f"Contact slope, omega = 1, next m = 0: {slope_s[1]:.4f} 1/bohr")
print(f"Contact slope, omega = 0.5, m = 0: {slope_weak[0]:.4f} 1/bohr")
print(f"Contact slope, omega = 2, m = 0: {slope_strong[0]:.4f} 1/bohr")
print(f"Contact slope of u/r, |m| = 1: {slope_p[0]:.4f} 1/bohr")
print(f"Contact slope, three dimensions: {slope_3d[0]:.4f} 1/bohr")
print("all tests passed")
```

Printed output:

```
Matching of powers: slope a = 1 1/bohr
Matching of powers: omega = 1 a.u.
Matching of powers: relative energy = 2 hartree
Largest |H psi/psi - 3|, 300 points: 4.9e-15 hartree
Total energy from the closed forms: 3.000000 hartree
Total energy converted: 81.634 eV
Integral of psi^2: 54.34824 bohr^4
Normalization factor: 0.135646 bohr^-2
Kinetic energy: 0.88620 hartree
Trap energy: 1.29540 hartree
Repulsion energy: 0.81840 hartree
Total by 3D quadrature: 3.000 hartree
Mean square separation: 3.18160 bohr^2
Mean separation: 1.63680 bohr
Mean separation converted: 0.08662 nm
Mean separation without repulsion: 1.25331 bohr
Local energy, c = 0.0, r12 = 0.1 bohr: 12.0000 hartree
Local energy, c = 0.0, r12 = 0.01 bohr: 102.0000 hartree
Local energy, c = 0.5, r12 = 0.1 bohr: 7.2857 hartree
Local energy, c = 0.5, r12 = 0.01 bohr: 52.2537 hartree
Local energy, c = 1.0, r12 = 0.1 bohr: 3.0000 hartree
Local energy, c = 1.0, r12 = 0.01 bohr: 3.0000 hartree
Mean energy of trial, c = 0.0: 3.25331 hartree
Mean energy of trial, c = 0.5: 3.02300 hartree
Mean energy of trial, c = 1.0: 3.00000 hartree
Radial diagonalization, centre of mass in its ground state:
Lowest total energy, m = 0: 3.000000 hartree
Next total energy, m = 0: 4.846989 hartree
Lowest total energy, |m| = 1: 3.596499 hartree
Contact slope, omega = 1, lowest m = 0: 1.0000 1/bohr
Contact slope, omega = 1, next m = 0: 1.0000 1/bohr
Contact slope, omega = 0.5, m = 0: 1.0000 1/bohr
Contact slope, omega = 2, m = 0: 1.0000 1/bohr
Contact slope of u/r, |m| = 1: 0.3333 1/bohr
Contact slope, three dimensions: 0.5000 1/bohr
all tests passed
```
